Where a next-nearest-neighbour step barrier acts in solid-on-solid growth

An adatom sits at the upper edge of a straight step. Its barrier for hopping over the edge is 1.50 eV, the same as for a hop on the open terrace. Yet of the adatoms that land on the 15 free sites of a terrace, those that touch neither of its two steps, only 29% go down over the edge, at 870 K and in the model below. With the step-edge term switched off the share is 50%. The hop over the edge is not slowed at all, so something else must keep the atoms from descending.

**Counting neighbours on five columns**

In a cubic solid-on-solid model the surface is a set of integer column heights h, without voids or overhangs. The top atom of a column may hop to one of the four lateral neighbour columns. Take a straight step descending to the right, with these heights along one row:

6 6 6 5 5

All rows are alike. Put an adatom on one column and count two kinds of neighbour. The number n counts lateral nearest neighbours in the adatom's own layer. The number m counts those next-nearest neighbours that sit on the four lateral columns, one layer below or one layer above the adatom. The diagonal neighbours in the adatom's own layer are left out of the model.

On the second column the adatom is in layer 7. All four neighbour columns have height 6. They fill layer 6 and leave layers 7 and 8 empty, so n = 0 and m = 4.

On the third column, the upper-edge site, the adatom is again in layer 7. The column to its right has height 5 and does not reach layer 6. One lower neighbour is missing: n = 0 and m = 3.

On the fourth column, the lower base of the step, the adatom is in layer 6. All four neighbour columns reach layer 5, which gives four lower neighbours. The column on the left also fills layer 6, which gives one lateral neighbour. None reaches layer 7. Hence n = 1 and m = 4.

The hopping rule charges for next-nearest neighbours that are lost on balance:

E = E_S + n_i E_N + E_B max(m_i − m_f, 0)

Here i and f denote the initial and final sites, E_S is the barrier of a free adatom, E_N the cost of each lateral bond, and E_B the step-edge parameter. I take E_S = 1.50 eV, E_N = 0.25 eV and E_B = 0.15 eV. The hops near the step then cost:

- terrace to upper edge, m from 4 to 3: 1.50 + 0.15 = 1.65 eV
- upper edge back to terrace, m from 3 to 4: 1.50 eV
- along the upper edge, m from 3 to 3: 1.50 eV
- upper edge over the step, m from 3 to 4: 1.50 eV
- lower base up to the edge, n_i = 1, m from 4 to 3: 1.50 + 0.25 + 0.15 = 1.90 eV

At a straight step the rule therefore hinders the hop toward the upper-edge site, and leaves the hop from there over the edge unhindered.

**Lift the atom before counting**

Both sites must be counted with the hopping atom removed from the surface. The ascent shows why. While the atom still stands on the lower base, its own column has height 6. Seen from the upper-edge site, that column seems to supply the missing neighbour in layer 6. One then finds m_f = 4, and the ascent costs 1.75 eV instead of 1.90 eV. The atom has been counted as its own neighbour.

This spoils detailed balance. For any number d, max(d, 0) − max(−d, 0) = d. With d = m_i − m_f, the forward barrier minus the reverse barrier is

E(i→f) − E(f→i) = (n_i − n_f) E_N + (m_i − m_f) E_B

If each lateral bond lowers the energy by E_N and each next-nearest bond by E_B, the right-hand side is the final energy minus the initial energy. The ratio of forward to reverse rates is then the Boltzmann factor of that energy change, provided both hops have the same attempt frequency. For the descent, 1.50 − 1.90 = −0.40 eV, which is the energy gained: one lateral bond (0.25 eV) and one next-nearest bond (0.15 eV). Without lifting, the difference would be −0.25 eV, wrong by E_B.

**What the bonds cost in terms of heights**

Consider two adjacent columns with heights h₁ ≤ h₂ and difference D = h₂ − h₁. They share h₁ lateral bonds, and

h₁ = (h₁ + h₂ − D)/2

Next-nearest bonds join layer z of one column to layer z + 1 of the other. With the upper atom in the shorter column there are h₁ − 1 of them. With the upper atom in the taller column there are min(h₁, h₂ − 1), which is h₁ − 1 for D = 0 and h₁ for D ≥ 1. The total is 2h₁ − 2 = h₁ + h₂ − 2 for D = 0, and 2h₁ − 1 = h₁ + h₂ − D − 1 for D ≥ 1. Both cases are contained in

h₁ + h₂ − 2 − max(D − 1, 0)

Summed over all pairs, the terms in h₁ + h₂ depend on the number of atoms alone, because each column belongs to four pairs. At fixed atom number the surface energy is therefore

H = constant + Σ_pairs [ E_N D/2 + E_B max(D − 1, 0) ]

So E_B penalises walls more than one layer high. A single-height step pays nothing for it. An adatom at the upper edge turns one piece of that step into a double-height wall and pays E_B once. The edge site thus lies 0.15 eV above a terrace site.

This answers most of the opening question. Measured from the terrace level, the saddle on the way to the edge site lies at 1.65 eV. The saddle over the edge lies at 0.15 + 1.50 = 1.65 eV as well. An adatom at the edge leaves it as readily as it leaves a site on the open terrace, but it is seldom there. In equilibrium the edge site is occupied less often than a terrace site by the factor 1/w, where

w = exp(E_B/k_BT)

At 870 K, k_BT = 0.07497 eV and w = 7.395.

**A terrace with two free sites**

Let a terrace have two free sites. Site 1 lies next to the base of the ascending step on the left, and site 2 is the upper edge on the right. Assume that an adatom is captured as soon as it touches a step, and that adatoms do not meet. Let p_j be the probability that an atom starting at site j ends on the lower terrace. Hops parallel to the step do not change j and drop out.

From site 2 the hops back and over have equal rates:

p₂ = (p₁ + 1)/2

From site 1 the hop to the left has relative rate 1 and leads to capture without descent. The hop toward the edge has relative rate 1/w:

p₁ = (1/w) p₂ / (1 + 1/w) = p₂/(w + 1)

Hence p₂ = (w + 1)p₁. Put this into the first equation, multiplied by 2:

2(w + 1)p₁ = p₁ + 1, so p₁ = 1/(2w + 1) and p₂ = (w + 1)/(2w + 1)

For w = 7.395 this gives p₁ = 0.063 and p₂ = 0.53. An atom that lands on the edge site goes down about half the time. An atom that lands one site earlier hardly ever does.

**Any terrace width**

Number the free sites 1 to L, with L ≥ 2 and site L at the upper edge. Set p₀ = 0 at the ascending step and p_{L+1} = 1 at the lower base. On the open terrace the left and right rates are equal, so p_j is the mean of its neighbours and grows by a constant increment d. At site L − 1 the rates are 1 to the left and 1/w to the right:

p_{L−1} − p_{L−2} = (p_L − p_{L−1})/w

The increment into the edge site is therefore wd. At site L both rates are equal again, so the last increment is also wd. The L + 1 increments add up to one:

(L − 1)d + 2wd = 1, so d = 1/(L − 1 + 2w)

p_j = j/(L − 1 + 2w) for j < L

p_L = (L − 1 + w)/(L − 1 + 2w)

For landing spread evenly over the free sites, the sum of j from 1 to L − 1 is L(L − 1)/2, and the mean descent fraction is

P = [L(L − 1)/2 + L − 1 + w] / [L(L − 1 + 2w)]

With L = 15 the numerator is 105 + 14 + 7.395 = 126.4 and the denominator is 15 × 28.79 = 431.9. This gives P = 0.293, the 29% of the opening. For E_B = 0, w = 1 and P = 1/2.

**The Ehrlich-Schwoebel length**

Let c_j be the adatom occupation of site j, k the flat hop rate per direction, and J a steady current down the step. Neglect direct landing on the edge site, and let the lower base act as a sink. The current over the edge is J = k c_L. The current into the edge site is

J = (k/w) c_{L−1} − k c_L = (k/w) c_{L−1} − J

so c_{L−1} = 2wJ/k. On an open terrace carrying the same current, c falls by J/k per site. A straight line drawn from site L − 1 with that slope reaches zero 2w sites further on. The sink itself is only two sites further on. The excess, times the lattice spacing a, is the Ehrlich-Schwoebel length:

ℓ = 2a(w − 1)

With a = 0.40 nm, ℓ = 0.80 nm × 6.395 = 5.1 nm, close to the terrace width of about 6 nm. Barrier and terrace thus resist descent to a similar degree. With the energies held fixed, ℓ is 6.9 nm at 770 K and 4.0 nm at 970 K.

**Comparison with a barrier over the edge**

Suppose instead that E_B is added to each hop that changes the layer, and to no other. The edge site then has the terrace energy, and only the last increment is raised: Ld + wd = 1. This gives p_j = j/(L + w) for all free sites and ℓ = a(w − 1) = 2.6 nm, half the previous value. The mean descent fraction is (L + 1)/[2(L + w)] = 8/22.395 = 0.357.

One can choose the barrier of this second rule so that both agree for every landing site except the edge. That requires L + w′ = L − 1 + 2w, or w′ = 2w − 1, hence

E′ = k_BT ln(2w − 1)

Here E′ = 0.197 eV. For E_B much smaller than k_BT it tends to 2E_B. For E_B much larger than k_BT it tends to E_B + k_BT ln 2. A "barrier over the edge" fitted with the attempt frequency held fixed is therefore not the E_B of the first rule, and it changes with temperature, from 0.192 eV at 770 K to 0.201 eV at 970 K. If the prefactor is fitted as well, the slope of an Arrhenius plot over this range gives 0.161 eV, much closer to E_B.

Atoms landing on the edge site still tell the two rules apart. With E_B = 0.15 eV in the first rule and the matched barrier E′ in the second, they descend with probability 0.74 under the first rule and L/(L + w′) = 15/28.79 = 0.52 under the second. The contrast sharpens in the cold limit, w much larger than L². Under the first rule P tends to w/(2wL) = 1/(2L): atoms that land on the edge site still descend half the time. Under the second rule P tends to zero.

**The algorithm**

For a general surface, one kinetic Monte Carlo step for an adatom runs as follows.

1. Lower the height of its column by one. The atom is now lifted.
2. For the initial site and each of the four final sites, set z = h + 1. From the four neighbour columns g of that site, count n as the number with g ≥ z, and m as the number with g ≥ z − 1 plus the number with g ≥ z + 1.
3. Form the four barriers E and the rates ν exp(−E/k_BT), where ν is the attempt frequency.
4. Draw the waiting time −ln(u)/R, with R the sum of the rates and u a random number between 0 and 1. Choose a hop with probability proportional to its rate.
5. Raise the height of the chosen column by one.

For a growing film, R includes the hops of all top atoms and the deposition events. A barrier depends on the neighbours of both end sites, so after a move the rates must be renewed for all columns within two lateral steps of a changed column.

I ran this for single adatoms on the straight step with L = 15, six rows with periodic boundaries and ν = 10¹³ s⁻¹. Of 1200 atoms landing at random on the free sites, a fraction 0.288 ± 0.013 descended, against 0.293 from the formula. Of 717 hops from the edge site across the step direction, 48% went over and the rest went back.

The mean time to capture follows from a similar recurrence. In units of 1/k the mean time T_j obeys T₀ = T_{L+1} = 0, and at each site the rate-weighted differences to its neighbours add up to 1. If T₁ = D, the increments on the terrace are D, D − 1, and so on down to D − 13 at site 14. The last two are w(D − 14) and w(D − 14) − 1. Their sum must vanish:

14D − 91 + 2w(D − 14) − 1 = 0, so D = (92 + 28w)/(14 + 2w) = 10.39

The times of sites 1 to 14 add up to 105D − 455 = 636, and T₁₅ = 1 + w(14 − D) = 27.7. The mean is 663/15 = 44.2. With k = 2.045 × 10⁴ s⁻¹ this is 2.16 ms. The simulated mean was 2.33 ms, 8% higher. The standard deviation of the capture time, from the corresponding equation for its second moment, is about 1.14 times the mean, so the standard error is 1.14 × 2.16/√1200 = 0.07 ms. The deviation is then 2.4 standard errors, which is on the large side for chance. The recurrence, not the simulated mean, is used below.

**Where the straight-step statement fails**

The hop over the edge is free of the penalty because the landing site has four lower neighbours and the edge site only three. With one of the four missing, the hop would still cost 1.50 eV. Suppose the adatom lands on a finger of the lower terrace that is one column wide, with both flanking columns one layer lower. Two lower neighbours are missing there, so m goes from 3 to 2 and the hop over the edge costs 1.65 eV. At an outward corner of the upper terrace the adatom has m = 2, and a direct hop there from a site with m = 4 costs 1.50 + 0.30 = 1.80 eV.

Corners are common at this temperature. A kink one site deep adds one lateral pair with D = 1 and costs E_N/2 = 0.125 eV. Its Boltzmann factor is q = exp(−0.125/0.07497) = 0.189. If kinks are independent and depth r has weight q^|r|, the weights add up to (1 + q)/(1 − q), and the probability of a kink is 2q/(1 + q) = 0.32 per step site. A straight step is thus a geometry for understanding the rule, not a typical configuration.

To size the effect, I solved the linear equations for the descent probability on a surface whose steps have a kink every three sites, alternately outward and inward, with the same barriers and terrace width. The descent fraction falls from 0.293 to 0.265. The high barrier to corner sites is the cause: if corner sites are counted with m = 3, like plain edge sites, the fraction on the same kinked surface is 0.311, above the straight-step value. If atoms are held only at sites with two lateral bonds, and may otherwise leave the step again, the fraction is 0.312. In that calculation one further terrace was included on each side, and atoms reaching its far end were removed and assigned to that side. A regular pattern gives only the size of the effect: with kinks all of one sign at the same spacing and capture at every step site, the fraction is 0.254. With random kinks of weight q^|r|, the two steps kept parallel and capture at every step site, the fraction falls slightly less, to about 0.27.

**Beside a real surface**

The parameters are round numbers in the rough range used for molecular-beam epitaxy of GaAs(001), where the surface spacing is about 0.40 nm. A terrace of some 6 nm with steps about 0.28 nm high means a miscut of roughly 2.5°, much more than on a nominally flat wafer. I take a flux of 0.1 monolayer per second, which is on the slow side. If every step site captures for good, the flux then maintains a coverage of 0.1 s⁻¹ × 2.16 ms = 2.2 × 10⁻⁴ on the free sites. If atoms can leave the step again, the coverage is larger.

An adatom makes slightly fewer than 4 × 44.2 = 177 hops. Each hop brings three new sites next to it, where another adatom would form a lateral bond. Multiplying by three, by two because the partners move too, and by the coverage gives 0.23 contacts with other deposited atoms; allowing for the uneven density across the terrace raises this to 0.26. Exchange with kinks, where an atom has two lateral bonds, adds an equilibrium coverage exp(−2E_N/k_BT) = 1.3 × 10⁻³, six times larger. Contacts with these atoms number roughly 1.3. Both counts include repeated meetings, because a walker often returns to sites it has already visited, so the number of different partners is smaller, about 0.05 per atom among the deposited atoms. The assumption of independent adatoms is rough all the same; its effect on the descent fraction was not computed. Desorption with a rough barrier of 2.5 eV removes fewer than one atom in 10⁴.

An uncertainty of 0.02 eV in E_B moves the straight-step fraction between 0.26 and 0.33, a range similar to the 0.25 to 0.31 found with kinks. Real GaAs(001) is also reconstructed, has two inequivalent step directions and grows from two species. One effective adatom with three energies represents none of this explicitly, and the size of the resulting error is not known from this model.
